# Faraday and Kerr angles of a free-standing quantized Hall film

## Question

I am trying to work out what a thin film with a quantized Hall response does to light. The film stands in vacuum, its total Hall conductance is $e^2/h$, and linearly polarized light hits it at normal incidence. The claim I want to derive is that at low frequency the transmitted polarization turns by $\arctan\alpha$, with $\alpha$ the fine-structure constant, while the reflected polarization turns by nearly $\pi/2$.

The first half seems plausible: a small conductance gives a small angle. The second half bothers me. How can the same small conductance turn the reflected light by almost a right angle? When I try the boundary conditions I get $\tan\theta_K=-1/\alpha$, and I suspect that I have inverted something.

I am also unsure what "low frequency" means here. Is it enough that the film is much thinner than the wavelength? And if the film is a topological insulator with half a conductance quantum on each surface, may I simply add the two?

## Answer

Your $-1/\alpha$ is right. The reflected angle is large because, at low enough frequency and without dissipation, a free-standing film of this kind has almost no ordinary reflection: nearly all the light that comes back is radiated by the Hall current, which flows at right angles to the field that drives it. This also answers your second question. Being thin compared with the wavelength is not enough, because the ordinary dielectric reflection must be small compared with the Hall reflection, and that one is itself weak.

### Setting up the boundary conditions

Take the film as a flat, laterally infinite sheet at $z=0$. Light travels along $+z$ with its electric field along $x$ and amplitude $E_0$. I use SI units and the time factor $e^{-i\omega t}$. The sheet current $\mathbf K$ (current per unit width) is for now purely Hall-like:

$$K_x=\sigma_{xy}E_y,\qquad K_y=-\sigma_{xy}E_x,\qquad \sigma_{xy}=\frac{e^2}{h}.$$

This assumes a frequency well below every electronic gap, so that the static Hall conductance applies, and no dissipative conductance.

For a plane wave along $+z$, Faraday's law $\nabla\times\mathbf E=i\omega\mu_0\mathbf H$ becomes $ik\,\hat z\times\mathbf E=i\omega\mu_0\mathbf H$. With $k=\omega/c$ and $Z_0=\mu_0c$ this gives $\mathbf H=\hat z\times\mathbf E/Z_0$. For a wave along $-z$ the sign of $k$ changes, so

$$\mathbf H_i=\frac{\hat z\times\mathbf E_i}{Z_0},\qquad \mathbf H_t=\frac{\hat z\times\mathbf E_t}{Z_0},\qquad \mathbf H_r=-\frac{\hat z\times\mathbf E_r}{Z_0}.$$

Two conditions hold at the sheet. The tangential electric field is continuous, and the tangential magnetic field jumps by the sheet current:

$$\mathbf E_i+\mathbf E_r=\mathbf E_t,\qquad \hat z\times(\mathbf H_t-\mathbf H_i-\mathbf H_r)=\mathbf K.$$

All fields are transverse, so $\hat z\times(\hat z\times\mathbf E)=-\mathbf E$. The three terms of the second condition become $-\mathbf E_t$, $+\mathbf E_i$ and $-\mathbf E_r$, each divided by $Z_0$. The last sign comes from three minus signs: the one in front of $\mathbf H_r$ in the jump condition, the one inside the expression for $\mathbf H_r$, and the one from the double cross product. Hence

$$\mathbf E_i-\mathbf E_r-\mathbf E_t=Z_0\mathbf K.$$

Eliminating $\mathbf E_r=\mathbf E_t-\mathbf E_i$, and then instead $\mathbf E_i=\mathbf E_t-\mathbf E_r$, gives two useful forms:

$$\mathbf E_t+\tfrac12Z_0\mathbf K=\mathbf E_i,\qquad \mathbf E_r=-\tfrac12Z_0\mathbf K.$$

The second form says that the reflected wave is the field radiated backwards by the sheet current, and nothing else.

### Where the fine-structure constant enters

The current is driven by the field at the sheet, $\mathbf E_t$. The only number in the problem is therefore $Z_0\sigma_{xy}/2$. Since $Z_0=1/(\varepsilon_0c)$,

$$\frac{Z_0}{2}\frac{e^2}{h}=\frac{e^2}{2\varepsilon_0hc}=\frac{e^2}{4\pi\varepsilon_0\hbar c}=\alpha .$$

Numerically, $\tfrac12\times376.7303\ \Omega\times38.74046\ \mu\mathrm S=0.0072974$.

### Solving for the two angles

The components of $\mathbf E_t+\tfrac12Z_0\mathbf K=\mathbf E_i$ are

$$E_{tx}+\alpha E_{ty}=E_0,\qquad E_{ty}-\alpha E_{tx}=0.$$

The second gives $E_{ty}=\alpha E_{tx}$. Inserted in the first, it gives $E_{tx}(1+\alpha^2)=E_0$. So

$$\mathbf E_t=\frac{E_0}{1+\alpha^2}\,(1,\ \alpha),\qquad \tan\theta_F=\alpha .$$

For the reflected field, subtract $\mathbf E_i=(E_0,0)$. The $x$ component is $E_0[1-(1+\alpha^2)]/(1+\alpha^2)$, and therefore

$$\mathbf E_r=\frac{\alpha E_0}{1+\alpha^2}\,(-\alpha,\ 1),\qquad \tan\theta_K=-\frac1\alpha .$$

I measure both angles from $x$ towards $y$ in fixed axes. A polarization direction is a line, so angles are defined modulo $\pi$. Choosing the value between $-\pi/2$ and $\pi/2$,

$$\theta_F=\arctan\alpha,\qquad \theta_K=-\left(\frac\pi2-\arctan\alpha\right).$$

The magnitude of the Kerr angle falls short of $\pi/2$ by the Faraday angle. With $\alpha=0.0072974$ these are $\theta_F=7.297$ mrad $=0.4181^\circ$ and $\theta_K=-1.5635$ rad $=-89.582^\circ$. Reversing the sign of $\sigma_{xy}$ reverses both.

### Why the large angle is not a paradox

The Hall current is perpendicular to the field that drives it, $\mathbf K\cdot\mathbf E_t=\sigma_{xy}(E_{ty}E_{tx}-E_{tx}E_{ty})=0$, and the reflected field is parallel to $\mathbf K$. The reflected polarization is thus perpendicular to the transmitted one, which has itself turned by only $\arctan\alpha$.

In terms of size, the rotated part of the reflection is of order $\alpha$ and the unrotated part of order $\alpha^2$. An angle is a ratio, and here the larger quantity is the rotated one. The wave itself is faint. The reflected and transmitted power fractions are

$$R=\frac{\alpha^2(1+\alpha^2)}{(1+\alpha^2)^2}=\frac{\alpha^2}{1+\alpha^2},\qquad T=\frac{1+\alpha^2}{(1+\alpha^2)^2}=\frac1{1+\alpha^2}.$$

They add to one, as they must when $\mathbf K\cdot\mathbf E=0$ and the film absorbs nothing. Here $R=5.32\times10^{-5}$: about one part in 19,000 of the power comes back.

### Adding two surfaces

In a topological insulator with axion angle $\theta=\pi$, a gapped surface has a half-integer Hall conductance in units of $e^2/h$. Suppose each surface contributes $+e^2/(2h)$, both counted in the same fixed axes. By Faraday's law, the electric field changes across a film of thickness $d$ by about $\omega\mu_0d|\mathbf H|$, which is of order $(\omega d/c)|\mathbf E|$. As $\omega\to0$ both surfaces feel the same field, so their currents add to that of one sheet with $e^2/h$.

When the sum is not zero, the limiting angles therefore measure the sum and not its division. In the numerical check, a split of 0.8 and 0.2 gives the same angles as two halves, and surface values of $+\tfrac12$ and $-\tfrac12$ give no Faraday rotation. It follows that these two angles alone cannot distinguish two half-quantized surfaces from a single quantum Hall layer with $e^2/h$.

### What "low frequency" has to mean

A real film is also a dielectric. Its polarization $\mathbf P=\varepsilon_0(\varepsilon-1)\mathbf E$ carries a current density $-i\omega\mathbf P$. If the field is nearly uniform across the film, this adds a sheet current $-i\omega\varepsilon_0(\varepsilon-1)d\,\mathbf E$, parallel to the field. Multiplied by $Z_0/2$, with $Z_0\varepsilon_0=1/c$, its coefficient is

$$g=-i\delta,\qquad \delta=\frac{(\varepsilon-1)\,\omega d}{2c}.$$

Any current parallel to $\mathbf E$ enters in this way, so keep $g$ general for a moment:

$$(1+g)E_{tx}+\alpha E_{ty}=E_0,\qquad (1+g)E_{ty}-\alpha E_{tx}=0.$$

Solving as before, with $D=(1+g)^2+\alpha^2$,

$$\mathbf E_t=\frac{E_0}{D}(1+g,\ \alpha),\qquad \mathbf E_r=\frac{E_0}{D}\bigl(-(\alpha^2+g+g^2),\ \alpha\bigr),$$

where the last $x$ component is $(1+g)-D=-g-g^2-\alpha^2$.

In transmission $g$ competes with 1. In reflection it competes with $\alpha$, the size of the rotated part. For the reflected light to be nearly linear and turned by the limiting angle, one therefore needs $\delta\ll\alpha$, which is far stricter than $\delta\ll1$. Without dissipation, the azimuth of the ellipse alone stays near a right angle up to $\delta=\alpha$, as derived next.

With $g=-i\delta$ the components are out of phase and the light is elliptical. The mean square field along a direction $\psi$ is proportional to

$$|E_x\cos\psi+E_y\sin\psi|^2=\tfrac12\,(s_0+s_1\cos2\psi+s_2\sin2\psi),$$

with $s_0=|E_x|^2+|E_y|^2$, $s_1=|E_x|^2-|E_y|^2$ and $s_2=2\,\mathrm{Re}(E_xE_y^*)$. It is largest when $2\psi$ is the polar angle of the vector $(s_1,s_2)$, and this $\psi$ is the azimuth of the major axis.

For the transmitted field, proportional to $(1-i\delta,\alpha)$, this vector is

$$(s_1,s_2)_t\propto(1-\alpha^2+\delta^2,\ 2\alpha).$$

For the reflected field, $E_x\propto-(\alpha^2-\delta^2)+i\delta$ and $E_y\propto\alpha$. Then $s_1\propto(\alpha^2-\delta^2)^2-(\alpha^2-\delta^2)$ and $s_2\propto-2\alpha(\alpha^2-\delta^2)$, so a common factor comes out:

$$(s_1,s_2)_r\propto-(\alpha^2-\delta^2)\,(1-\alpha^2+\delta^2,\ 2\alpha).$$

For $\delta<\alpha$ this points opposite to the transmitted vector. The doubled angles differ by $\pi$, so the major axes are perpendicular. For $\delta>\alpha$ the vectors are parallel, and so are the axes. In this lossless sheet model the Kerr azimuth does not slide gradually from $90^\circ$ to $0^\circ$; it jumps by a right angle at $\delta=\alpha$. A dissipative conductance smooths the jump: with $\sigma_{xx}=0.1\,\sigma_{xy}$ the azimuth passes through about $-83^\circ$, $-66^\circ$, $-21^\circ$ and $-1.5^\circ$ at $\delta/\alpha=0.3$, $0.9$, $1.1$ and $2$.

What changes gradually is the shape of the ellipse. Put $E_\pm=E_x\pm iE_y$. Adding $\pm i$ times the second field equation to the first gives $(1+g\mp i\alpha)E_{t\pm}=E_0$. With $g=-i\delta$, subtracting the incident $E_0$ leaves

$$E_{r\pm}=\frac{i(\delta\pm\alpha)}{1-i(\delta\pm\alpha)}\,E_0 .$$

To leading order the magnitudes are $|\delta\pm\alpha|E_0$. The two circular parts rotate in opposite senses. Along the major axis they add, and along the minor axis they subtract, so

$$\frac{\text{minor axis}}{\text{major axis}}\simeq\frac{\bigl|\,|\delta+\alpha|-|\delta-\alpha|\,\bigr|}{|\delta+\alpha|+|\delta-\alpha|}=\begin{cases}\delta/\alpha,&\delta<\alpha\\ \alpha/\delta,&\delta>\alpha.\end{cases}$$

At $\delta=\alpha$ one circular part vanishes. The reflected light is then circular and has no azimuth, which is how the jump can happen. Writing $\omega=2\pi f$, the crossover lies at

$$f_c=\frac{\alpha c}{\pi d(\varepsilon-1)}.$$

### A film with numbers

Take round model values: $d=10$ nm, $\varepsilon=20$, and $e^2/(2h)$ on each surface. The numerical check solves the full boundary problem for this slab, with waves running both ways inside it, and does not assume a single sheet. It gives:

| Frequency | $\delta/\alpha$ | Faraday azimuth | Kerr azimuth | Reflected axis ratio |
|---|---|---|---|---|
| 0.1 THz | 0.027 | 0.418° | −89.582° | 0.027 |
| 1 THz | 0.273 | 0.418° | −89.582° | 0.273 |
| 8 THz | 2.183 | 0.418° | 0.418° | 0.458 |

At 0.1 THz the reflected light is nearly linear and the limiting result applies well. At 1 THz the azimuth is the same to the digits shown, but the ellipse is already visibly open. At 8 THz the dielectric reflection dominates and the large Kerr angle is gone, although the film is still very thin: $\omega d/c=2\delta/(\varepsilon-1)=2\times0.01593/19\approx0.0017$.

Since $\delta$ is proportional to frequency, the crossover follows from the 1 THz row as $1/0.2728\approx3.67$ THz. The full slab calculation finds it at 3.665 THz, in agreement with the formula for $f_c$.

These terahertz values hold $\varepsilon$ and the Hall conductances fixed, so they assume electronic gaps well above the photon energies (33 meV at 8 THz) and no infrared-active lattice vibration in or near this range. They also leave out the reactive longitudinal response of the gapped surfaces. For a massive Dirac cone with gap $E_g$ it is $\sigma_{xx}\approx-i(e^2/h)\,\hbar\omega/(3E_g)$ per surface, so two surfaces add $2\hbar\omega/(3E_g)$ to $\delta/\alpha$. This term is linear in $\omega$, like the dielectric one, so its relative weight does not fall at low frequency: for $E_g=30$ meV the axis ratio at 0.1 THz becomes 0.036 and the crossover moves to about 2.8 THz; for $E_g=100$ meV it moves to about 3.3 THz. A polar phonon at a few terahertz would make $\varepsilon$ larger and frequency-dependent below its resonance. This raises $\delta$ there, so the large Kerr angle can be lost at a lower frequency, and the formula for $f_c$, which assumes a constant $\varepsilon$, no longer applies. This is the case in Bi$_2$Se$_3$: its in-plane $\varepsilon$ below the phonon near 2 THz exceeds 100, which puts the crossover of a 10 nm film at roughly half a terahertz, so the table is not a prediction for that material. At the other end, "$\omega\to0$" is a statement about an infinite film. In a real measurement the film must be wider than the beam, and the beam wider than the wavelength, so the frequency cannot be lowered without limit.

### Two other ways to lose the large Kerr angle

The first is a residual longitudinal conductance. It makes $g=Z_0\sigma_{xx}/2$ real and positive. At low frequency the light then stays linear, and the general solution gives

$$\tan\theta_F=\frac{\alpha}{1+g},\qquad \tan\theta_K=-\frac{\alpha}{\alpha^2+g+g^2}.$$

For $\sigma_{xx}=0.1\,\sigma_{xy}$ we have $g=0.1\alpha$. Dividing numerator and denominator by $\alpha$,

$$|\tan\theta_K|=\frac{1}{\alpha+0.1+0.01\alpha}=\frac1{0.1074}\approx9.31,$$

so $\theta_K=-83.87^\circ$. The Faraday angle barely moves, from $0.4181^\circ$ to $0.4178^\circ$. When $\sigma_{xx}$ is about equal to $\sigma_{xy}$, the Kerr angle has dropped to about $45^\circ$ in magnitude. So you need $\sigma_{xx}\ll\sigma_{xy}$ as well.

The second is a substrate, which is why "free-standing" belongs in the statement. Let a transparent half-space of refractive index $n$ fill the region behind the film. The transmitted magnetic field becomes $n\,\hat z\times\mathbf E_t/Z_0$, and the jump condition changes to $\mathbf E_i-\mathbf E_r-n\mathbf E_t=Z_0\mathbf K$. With $\mathbf E_r=\mathbf E_t-\mathbf E_i$,

$$(1+n)E_{tx}+2\alpha E_{ty}=2E_0,\qquad (1+n)E_{ty}-2\alpha E_{tx}=0.$$

The solution is $\mathbf E_t=2E_0\,(1+n,\,2\alpha)/D'$ with $D'=(1+n)^2+4\alpha^2$. The reflected $x$ component is $E_0[2(1+n)-D']/D'$, and $2(1+n)-(1+n)^2=1-n^2$. Hence

$$\tan\theta_F=\frac{2\alpha}{1+n},\qquad \tan\theta_K=\frac{4\alpha}{1-n^2-4\alpha^2}.$$

Setting $n=1$ recovers $\alpha$ and $-1/\alpha$. For $n=1.5$ the angles are $\theta_F=0.334^\circ$ and $\theta_K=-1.34^\circ$. The substrate reflects a strong unrotated wave, and the Hall signal becomes a small addition to it. Here the substrate fills all the space behind the film; a plate of finite thickness adds reflections from its rear face, which these formulas leave out. These can cancel the front reflection: a lossless plate half a wavelength thick inside the material (0.5 mm with $n=1.5$ at 0.2 THz) gives back the free-standing angles.

## Table of computed values

```
Vacuum impedance Z0 = 376.7303 ohm
Hall conductance e^2/h = 38.74046 microsiemens
Z0 e^2/(2h) = 0.007297353 (dimensionless)
Fine-structure constant = 0.007297353 (dimensionless)
Slab thickness = 10.0 nm
Slab dielectric constant = 20.0 (dimensionless)
Low frequency used for the limit = 1.0 MHz
Faraday angle, limit = 7.29722 mrad
Faraday angle, limit = 0.41810 degrees
Kerr angle, limit = -1.563499 rad
Kerr angle, limit = -89.58190 degrees
Shortfall of |Kerr| from pi/2 = 7.29722 mrad
Reflected power fraction = 5.32485e-05
Transmitted power fraction = 0.99994675
At 0.1 THz: delta = 1.9911e-04, delta/alpha = 0.0273
At 0.1 THz: Faraday azimuth = 0.41810 degrees
At 0.1 THz: Kerr azimuth = -89.58190 degrees
At 0.1 THz: reflected axis ratio = 0.0273
At 1.0 THz: delta = 1.9911e-03, delta/alpha = 0.2728
At 1.0 THz: Faraday azimuth = 0.41810 degrees
At 1.0 THz: Kerr azimuth = -89.58190 degrees
At 1.0 THz: reflected axis ratio = 0.2728
At 8.0 THz: delta = 1.5928e-02, delta/alpha = 2.1828
At 8.0 THz: Faraday azimuth = 0.41798 degrees
At 8.0 THz: Kerr azimuth = 0.41798 degrees
At 8.0 THz: reflected axis ratio = 0.4580
Crossover frequency, full slab = 3.6651 THz
Crossover frequency, formula = 3.6651 THz
Reflected axis ratio at crossover = 1.0000
Lossy film: sigma_xx/sigma_xy = 0.10
Lossy film: Faraday angle = 0.41780 degrees
Lossy film: Kerr angle = -83.8716 degrees
Backing medium: refractive index = 1.50
Backed film: Faraday angle = 0.33448 degrees
Backed film: Kerr angle = -1.3375 degrees
```
